# Why insulating trench floors charge positively during plasma etching

**Q.** I etch long trenches between polysilicon lines, down to a thick oxide. On open ground the plasma delivers equal ion and electron currents, averaged over the rf cycle. Why should the oxide at the bottom of a trench charge at all?

**A.** Equal currents at the mouth need not be equal at the floor, because the two species arrive with different directions. Take a long trench of width $w$ and depth $Aw$, and first leave it uncharged, so that particles fly straight. I measure fluxes in units of the flux on open ground, and neglect collisions, secondary electrons and ions that bounce off walls.

The sheath holds back electrons. Their vertical flux distribution in the plasma is proportional to $e^{-E_z/T_e}\,dE_z$, with $T_e$ in energy units. Crossing a retarding drop $eV_s$ leaves $E_z'=E_z-eV_s$, and
$$e^{-E_z/T_e}=e^{-eV_s/T_e}\,e^{-E_z'/T_e}.$$
The sheath reduces the number but not the temperature of the survivors. Sideways motion is untouched, so the flux at the mouth is proportional to $v_z e^{-m(v_x^2+v_z^2)/2T_e}\,dv_x\,dv_z$. Motion along the trench does not matter. With $v_x=v\sin\theta$, $v_z=v\cos\theta$ and $dv_x\,dv_z=v\,dv\,d\theta$, the angular part is $\cos\theta$, or $\tfrac12\cos\theta\,d\theta$ when normalized between $-\pi/2$ and $\pi/2$.

Ions are accelerated by the same sheath. They gain a large vertical energy $E$ and keep their small transverse temperature $T_i$, so they come down nearly vertically.

**Q.** How many electrons does the floor lose to shading?

**A.** An electron at angle $\theta$ moves sideways by $Aw|\tan\theta|$ on its way down. It misses the walls from a fraction $1-A|\tan\theta|$ of the entry positions, if that is positive. The limiting angle has $\tan\theta_c=1/A$. The two signs of $\theta$ cancel the factor $\tfrac12$, so the floor receives the share
$$F_e=\int_0^{\theta_c}(\cos\theta-A\sin\theta)\,d\theta=\sin\theta_c-A(1-\cos\theta_c).$$
With $\sin\theta_c=1/\sqrt{1+A^2}$ and $\cos\theta_c=A/\sqrt{1+A^2}$,
$$F_e=\frac{1+A^2}{\sqrt{1+A^2}}-A=\sqrt{1+A^2}-A.$$

For ions the slope $s=v_x/v_z$ is Gaussian. Since $\langle v_x^2\rangle=T_i/M$ and $v_z^2=2E/M$, its spread is $\sigma=\sqrt{T_i/2E}$, and $\langle|s|\rangle=\sigma\sqrt{2/\pi}$. As long as few ions cross the whole trench ($A\sigma\ll1$),
$$F_i=1-A\sqrt{2/\pi}\,\langle\sigma\rangle,$$
where the last average is over ion energies.

Take round values in the regime of your process: $w=500$ nm, $A=3$, $T_e=4$ eV, $T_i=0.3$ eV, and ion energies that swing sinusoidally by 20 eV about 50 eV over the rf cycle. The mean spread is 0.0566, so
$$F_e=\sqrt{10}-3=0.162,\qquad F_i=1-3(0.798)(0.0566)=0.865.$$
Sampled straight flights give 0.163 and 0.864. The uncharged floor gains positive charge at a rate of about 0.70 of the open-ground ion current.

**Q.** Is it really the upper part of the walls that takes the electrons?

**A.** Mostly. The share that gets past the upper half is the same formula with depth $Aw/2$, so the upper half catches $1-F_e(A/2)=1-(\sqrt{3.25}-1.5)=0.697$ of all entering electrons. The sampled flights give 0.698 for electrons and 0.068 for ions.

**Q.** Does this sign survive in very shallow and very deep trenches?

**A.** For $A\to0$ both shares go to one and the imbalance vanishes. For a trench so deep that $A\sigma\gg1$, only slopes within $\pm1/A$ reach the floor. The share is then the slope density at zero times $\int(1-A|s|)\,ds=1/A$. For electrons, $\theta=\arctan s$ turns $\tfrac12\cos\theta\,d\theta$ into $\tfrac12(1+s^2)^{-3/2}ds$, with density $\tfrac12$ at $s=0$. For ions of one energy the density is $1/(\sqrt{2\pi}\,\sigma)$. Thus
$$\frac{F_i}{F_e}\to\frac{2}{\sqrt{2\pi}\,\sigma}=\sqrt{\frac2\pi}\,\frac1\sigma,$$
about 14 for $\sigma=0.0566$. Both shares become small, but ions still dominate. The cause is the difference in directionality; if both species had the same slope distribution, the uncharged floor would stay neutral.

**Q.** A positive floor attracts electrons. Why does that not cure the shading at once?

**A.** Because the attraction does not reach far up. Let $z$ be the height above the floor, and let both conducting lines have the potential of open ground, which I call zero. In the trench, Laplace's equation with zero on the walls gives
$$\phi=\sum_n b_n\sin\frac{n\pi x}{w}\,e^{-n\pi z/w}.$$
Even the slowest term falls by a factor $e$ over $w/\pi$, here 159 nm. Most electrons have struck the walls higher up, where they feel almost nothing.

The attraction helps somewhat, and the potential rises until the currents match. In the steady state this must hold on each floor element separately, since charge on an ideal insulator cannot move sideways:
$$J_i(x)=J_e(x).$$
This sets a ceiling. An ion that lands at potential $\phi$ must have had at least the energy $e\phi$. An element that still receives electrons needs ions to balance them, so it cannot stand above the highest ion energy divided by $e$, here 70 V apart from the small thermal energy.

**Q.** How does the charged floor deflect an ion onto the wall?

**A.** The weak-charging limit can be done by hand. Let the whole floor have the potential $V$, with $eV\ll E$. Write $u=x+iz$ and map the trench to the upper half-plane by $\zeta=-\cos(\pi u/w)$. The floor becomes $-1<\zeta<1$, and the walls become the rest of the real axis. The function
$$\phi=\operatorname{Im}\mathcal F,\qquad \mathcal F=\frac V\pi\left[\ln(\zeta-1)-\ln(\zeta+1)\right]$$
is harmonic. On the floor the two arguments are $\pi$ and 0, so $\phi=V$; on each wall they are equal, so $\phi=0$. Differentiate, using $\zeta'=(\pi/w)\sin(\pi u/w)$ and $\zeta^2-1=-\sin^2(\pi u/w)$:
$$\frac{d\mathcal F}{du}=\frac V\pi\,\zeta'\,\frac{2}{\zeta^2-1}=-\frac{2V}{w\sin(\pi u/w)}.$$
At the left wall $u=iz$ and $\sin(i\pi z/w)=i\sinh(\pi z/w)$. Since $\partial_x\phi=\operatorname{Im}(d\mathcal F/du)$,
$$\partial_x\phi=\frac{2V}{w\sinh(\pi z/w)}.$$
The force on an ion is $-e\,\partial_x\phi$, towards the wall.

For weak charging only ions that enter close to a wall can reach it, so the field at the wall may be used for them. To leading order the vertical speed is constant, with $Mv_z^2=2E$. Dividing the sideways acceleration by $v_z^2$ gives
$$\frac{d^2x}{dz^2}=-\frac{eV}{Ew\sinh(\pi z/w)}.$$
An ion that starts vertically, from a mouth high enough to be treated as infinitely far, has moved by the height $z$ a distance
$$\delta(z)=\frac{eV}{Ew}\int_z^\infty\frac{z'-z}{\sinh(\pi z'/w)}\,dz'.$$
At the floor put $t=\pi z'/w$ and expand $1/\sinh t=2\sum_{n\ge0}e^{-(2n+1)t}$. Each term integrates to $1/(2n+1)^2$, so
$$\int_0^\infty\frac{t\,dt}{\sinh t}=2\sum_{n\ge0}\frac1{(2n+1)^2}=\frac{\pi^2}{4},\qquad \delta(0)=\frac{eVw}{E\pi^2}\,\frac{\pi^2}{4}=\frac{w}{4}\frac{eV}{E}.$$
Ions that enter within $\delta(0)$ of either wall are lost. The lost share is therefore $2\delta(0)/w=eV/2E$.

**Q.** Does that put them near the foot, where I see notches?

**A.** Yes, in this limit. An ion entering at distance $x_0$ hits at the height where $\delta(z)=x_0$. The flux onto the wall is therefore $-d\delta/dz$:
$$j(z)=\frac{eV}{Ew}\int_z^\infty\frac{dz'}{\sinh(\pi z'/w)}=\frac{eV}{\pi E}\ln\coth\frac{\pi z}{2w},$$
because $\ln\tanh(t/2)$ has the derivative $1/\sinh t$. It is largest at the foot and decays as $e^{-\pi z/w}$ higher up.

For the mean height, integrate by parts:
$$\bar z=\frac1{\delta(0)}\int_0^\infty z\,j\,dz=\frac1{\delta(0)}\int_0^\infty\delta\,dz=\frac{1}{\delta(0)}\frac{eV}{2Ew}\int_0^\infty\frac{z^2\,dz}{\sinh(\pi z/w)}.$$
The same expansion gives $\int_0^\infty t^2dt/\sinh t=4\sum(2n+1)^{-3}=\tfrac72\zeta(3)$, where $\zeta(3)=\sum_{n\ge1}n^{-3}$. Hence
$$\bar z=\frac{4E}{weV}\cdot\frac{eV}{2Ew}\cdot\frac{w^3}{\pi^3}\cdot\frac72\zeta(3)=\frac{7\zeta(3)}{\pi^3}\,w=0.271\,w.$$
Trajectories computed at $eV/E=0.02$ lose a share 0.0100, as predicted, and have a mean height of $0.2705\,w$.

**Q.** My floor is surely beyond the weak limit. What does the full balance look like?

**A.** I divided the floor into eight strips of uniform potential, used the exact field of that arrangement, and moved each potential in proportion to its net current, starting from zero. I imposed mirror symmetry about the centre plane, so four strips suffice:

| centre $x/w$ | potential (V) | ion flux | electron flux |
|---|---:|---:|---:|
| 0.06 | 59 | 0.002 | 0.000 |
| 0.19 | 69 | 0.016 | 0.016 |
| 0.31 | 50 | 0.29 | 0.28 |
| 0.44 | 26 | 0.78 | 0.79 |

The floor is positive throughout, but its highest potential is not in the middle. The highest strip, at 68.8 V, lies just below the 70 V ceiling. The middle half of the floor averages 37.7 V, and it receives nearly all the current.

**Q.** Why is the middle lower than the sides?

**A.** Part of the answer follows from the field. The coefficient $b_1=(2/w)\int_0^w\phi(x,0)\sin(\pi x/w)\,dx$ is positive for any positive floor profile, and this term dominates high up. It pulls electrons towards the centre plane and pushes ions towards the walls. The middle therefore gains electrons and can balance at a modest potential, while the sides are starved of electrons and must rise until they repel most ions. I have not isolated this mechanism in a separate calculation, so take it as a plausible reading of the profile.

The outermost strip needs a warning. It receives almost no current of either sign, so the balance hardly fixes its potential. The 59 V reflects how it was charged, and a small leak could change it. I would rely on the middle value: a finer division, shorter flight steps and a field followed further up shift it by $-0.4$ V. That refined calculation started from the coarser profile, so it does not show that the steady state is unique. Other divisions and starting profiles move the middle value by up to about 0.6 V, so read it as 38 V to within 1 V; the outermost part of the floor then ends anywhere from about 54 to 66 V. The strips are also coarse where the profile is steep: with sixteen strips, the one at 50 V splits into roughly 60 and 39 V.

**Q.** Which does more to restore the balance, the attracted electrons or the repelled ions?

**A.** The ions. Between the uncharged and charged floor, the electron share rises from 0.163 to 0.272, a gain of 0.109. The ion share falls from 0.864 to 0.273, a loss of 0.591. The ions thus close $0.591/0.701$, or about 84%, of the original gap.

You can see why attraction is limited. For the profile above, each strip contributes to $b_1$ its potential times $4/\pi$ times the difference of $\cos(\pi x/w)$ between its edges, counting both sides:
$$b_1=\frac4\pi\left[58.8(0.076)+68.8(0.217)+49.5(0.324)+26.0(0.383)\right]\approx58\ \text{V}.$$
On the centre plane this term falls to 4 V, the scale of $T_e/e$, at $z=(w/\pi)\ln(58/4)\approx0.85\,w$. Above that height the electrons are still shaded much as before.

**Q.** And where do the missing ions go?

**A.** Most go to the foot. The lowest $w$ of the two walls together receives 0.045 of the entering ions when the floor is uncharged, and 0.596 when it is charged. Half of the latter strike below about 87 nm. A finer division of the floor or a different starting profile moves the charged share by about 0.01, this height by up to 3 nm and the floor shares by up to 0.005, so the last digits are not firm. About 0.011 of the ions return through the mouth.

They also arrive with nearly all their energy. In a static field kinetic plus potential energy is conserved, and the wall is at zero potential, as is open ground. An ion reaching the floor has lost $e\phi$. The mean impact energy is 48 eV at the wall foot and 23 eV on the floor.

The 23 eV conceals a selection. Weighting the strip potentials by their ion fluxes gives a mean loss of about 33 eV, so the ions that reach the floor entered with about 56 eV on average, above the mean of 50 eV. The slower ions are turned away more readily, in keeping with the factor $1/E$ in the weak-limit displacement.

**Q.** So a positive floor implies a notch?

**A.** No. The wall foot must lie far enough below the neighbouring floor in potential to draw ions sideways, and its material must etch under these ions. I have calculated where ions land and with what energy, not an etch rate or a notch depth.

The zero potential of the lines also needs a reason. If each line conducts over its full height, the electrons caught near the top neutralize the ions caught at the foot. The few returned ions leave at most a small electron excess; any that cannot climb the sheath again fall back and reduce it. If all were lost, a floating line would have to repel that fraction of electrons. This gives a shift of at most roughly $-(4\ \text{V})\ln[1/(1-0.0106)]=-0.04$ V. With an insulating mask on top, the electrons stay on the mask. The polysilicon below then needs another supply, such as a side facing open ground. Without one it charges positively once the charged floor sends ions to it, and the sideways field weakens.

**Q.** I do use a resist mask. What else does it change?

**A.** If the mask forms the upper half of the trench walls, it receives about ten times as many electrons as ions in the uncharged trench (the shares 0.698 and 0.068 above). It therefore charges negatively and repels further electrons. I did not calculate the mask potential. As a stand-in, I placed a flat barrier of 4 V at the mouth, which removes every electron with $E_z<4$ eV and passes a fraction $e^{-1}=0.37$. With the lines still at zero, the middle potential rises from 38 to 53 V.

Three other changes, each made alone and started from the base profile, show what controls that potential, to within a few volts:

- halving the depth, to $A=1.5$, lowers it to 17 V;
- doubling all vertical ion energies raises it to nearly 70 V;
- doubling $T_e$ raises it only to 40 V.

In this model the ion energy sets the scale, and the aspect ratio decides how much of it is needed. The weak effect of $T_e$ fits the shading formula, which contains no temperature; $T_e$ enters through the attraction.

**Q.** How close is all this to my wafer?

**A.** The dimensions, temperatures and energies are rough typical values for overetching polysilicon lines in a dense, low-pressure plasma, as are a current density of 1 mA/cm² and an oxide 200 nm thick. Real masks break the assumption of fully conducting walls; the 4 V barrier moves the middle potential by 15 V, or 40%, and a different mask potential would move it differently. Neglecting gas collisions is safe here: at 5 mTorr and 300 K, with a cross-section of $10^{-18}$ m², the free path is about 6 mm. The ions' own space charge contributes only microvolts. Neglecting secondary electrons is less safe. Electrons land on the middle of the floor with tens of eV and can release slow electrons from the oxide, which the higher sides attract. Since the sides otherwise receive so little current, even a modest yield can change their potentials noticeably. The side values in the table therefore hold only without such emission.

Charging the middle of the floor takes milliseconds; the sides, which receive far less current, settle more slowly. The strips average 51 V, and the oxide capacitance is $3.9\epsilon_0/(200\ \text{nm})=1.7\times10^{-4}$ F/m², so a parallel-plate estimate of the charge is $8.8\times10^{-3}$ C/m². The initial net current is $0.70\times10$ A/m², which gives a scale of roughly 1 ms. Coupling to the lines beside the floor can about double the charge and the time, and the net current falls as the floor charges, so the last volts take longer still. This is long compared with a megahertz rf period, so a static potential is reasonable.

**Q.** Could the oxide itself fail or leak?

**A.** With the substrate at zero, the mean field across the oxide below the highest strip is $68.8\ \text{V}/200\ \text{nm}=3.4$ MV/cm. At the substrate, where electrons could tunnel in from below, the field is smaller, because part of the field from the floor ends on the lines. Even at 3.4 MV/cm, with a 3.1 eV barrier and a tunnelling mass of 0.42 electron masses, the Fowler–Nordheim current is negligible beside the ion current. A gate oxide of a few nanometres could not hold such a voltage; it would conduct or break down first, and this steady state would not apply.

The surface is the weaker point, since the field is concentrated there, near the lines. The outer strip meets the wall with a step of 59 V, which must spread over at least 59 nm to keep the field below 10 MV/cm, a rough breakdown scale. That is almost the full width of the strip, so local breakdown there is a real possibility. Electrons can also tunnel into the oxide from the lines themselves. With the same barrier and mass, their current density at 10 MV/cm would be a few times that of the ions, so this leak can lower the potential of the outer floor even without breakdown. The model leaves it out.

Surface leakage matters too. For a sheet conductance $G$ and a profile $V\sin(\pi x/w)$, the current carried away per area is at most $G\pi^2V/w^2$. It equals the incoming current density $J$ when
$$G=\frac{Jw^2}{\pi^2V}=\frac{10\,(5\times10^{-7})^2}{\pi^2(37.7)}\approx7\times10^{-15}\ \text{S per square}.$$
That is a very small conductance. If your oxide surface conducts this well under the plasma, the floor will charge less than I have calculated, and fewer ions will be driven into the foot. The sides of the floor receive far less current than the middle, so their potentials already change at a conductance a hundred times smaller. The numerical output below gives the remaining digits.

## Calculated quantities

```
trench width 500 nm, depth 1500 nm, A 3.0
ion energy 50 +/- 20 eV
ion transverse temperature 0.3 eV, Te 4.0 eV
current density 1.0 mA/cm2, oxide 200 nm
mean vertical electron energy after sheath 4.0000 eV
mean ion slope spread 0.0566 rad
uncharged floor, electron share: formula 0.1623
uncharged floor, electron share: flights 0.1627
uncharged floor, ion share: formula 0.8646
uncharged floor, ion share: flights 0.8642
upper half of walls catches: electrons 0.6976, ions 0.0684
weak test eV/E 0.020: ion loss 0.01000, law 0.01000
weak test: mean wall height 0.2705 w, law 0.2714 w
weak test: share above 0.3 w 0.3215, law 0.3215
floor element centred at x/w 0.0625: 58.8 V, ion flux 0.002, electron flux 0.000
floor element centred at x/w 0.1875: 68.8 V, ion flux 0.016, electron flux 0.016
floor element centred at x/w 0.3125: 49.5 V, ion flux 0.293, electron flux 0.280
floor element centred at x/w 0.4375: 26.0 V, ion flux 0.780, electron flux 0.790
highest element 68.8 V, highest vertical ion energy 70.0 eV
potential of middle half of floor 37.7 V
charged floor share: ions 0.2728, electrons 0.2715
ions on lowest w of walls: uncharged 0.0450, charged 0.5958
median height of these charged-trench hits 87 nm
ions returned through mouth 0.0106
mean ion impact energy: wall foot 48.2 eV, floor 22.7 eV
mean relative energy error at wall foot 0.00313
finer mesh, step and launch plane: shift -0.42 V
middle potential with A = 1.5: 16.5 V
middle potential with ion energies doubled: 66.8 V
middle potential with Te doubled: 40.3 V
middle potential with 4 V electron barrier at mouth: 52.8 V
ion space-charge potential (mass 40 u) 2.3e-06 V
gas mean free path (5 mTorr, 300 K, 1e-18 m2) 6.2 mm
rough charging time 1.25 ms
largest field through oxide 3.44 MV/cm
tunnel current / ion current 4.3e-21
edge step stays below 10 MV/cm if spread over 59 nm
sheet conductance that would matter 6.7e-15 S per square
rough negative shift of a floating line 0.04 V
```
